Temperature at which half the positive iron in boron-doped silicon is paired

PROBLEM

Interstitial iron in p-type silicon can carry one positive charge, Fe⁺. A boron acceptor on a lattice site carries one negative charge, B⁻. The two attract and form a neutral pair:

Fe⁺ + B⁻ ⇌ FeB

In equilibrium the concentrations, written with square brackets, obey

[FeB] / ([Fe⁺][B⁻]) = K(T), K(T) = K₀ exp(E/kT),

with K₀ = 1×10⁻²³ cm³ and E = 0.582 eV. The boron left free at equilibrium has concentration N = [B⁻] = 1×10¹⁶ cm⁻³.

(a) Justify the form of K(T) by counting arrangements.
(b) Find the temperature at which half the positive iron is paired.
(c) Find how sharp the change from paired to unpaired is.
(d) Decide whether this equilibrium can be reached in a reasonable time.

Two conventions are needed. A paired iron ion is no longer a free positive ion, so "half is paired" means [FeB] = [Fe⁺], and the paired fraction is f = [FeB]/([FeB] + [Fe⁺]). Neutral isolated iron is left out of this count. The equilibrium is among Fe⁺, B⁻ and FeB alone; precipitation of iron is assumed too slow to matter.

Algebra is in atomic units (e = 4πε₀ = 1), with k kept. Numbers are in eV, K, nm, s and powers of cm.


HINTS

1. For (a), place F iron ions so that n of them sit beside boron. Compare the statistical weights for n and n + 1 pairs.

2. For (b), use the equilibrium law to write [FeB]/[Fe⁺] in terms of K and N, and ask what KN must equal.

3. For (c), write f in terms of KN and differentiate ln K.

4. For (d), iron must diffuse to boron. At what distance does their attraction equal kT? At equilibrium, the rates of pairing and splitting are tied together by K.


SOLUTION

(a) The equilibrium law

Take a volume V with B boron ions, F iron ions and M interstitial sites. Each boron holds at most one iron, and unpaired ions are treated as independent. A pair lowers the energy by E. Let g be the statistical weight of pairing at one boron, which combines the number of positions beside it with any change in vibrations. The weight of all arrangements with n pairs is

W(n) = C(B,n) gⁿ C(M,F−n) exp(nE/kT),

where C(a,b) is the number of ways to choose b objects from a. Adding one pair changes the first binomial by the factor (B−n)/(n+1) and the second by (F−n)/(M−F+n+1). Hence

W(n+1)/W(n) = g exp(E/kT) (B−n)(F−n) / [(n+1)(M−F+n+1)].

This ratio falls as n grows, so W has a single peak. Unless the peak lies at the smallest or largest possible n, it is located where the ratio passes through one. When pairs, free iron and free boron are all numerous, and M is much larger than F, n+1 may be replaced by n and the last bracket by M:

n / [(B−n)(F−n)] = (g/M) exp(E/kT).

Now [FeB] = n/V, [B⁻] = (B−n)/V and [Fe⁺] = (F−n)/V. Multiplying both sides by V gives

[FeB] / ([Fe⁺][B⁻]) = (gV/M) exp(E/kT).

So K₀ = g/Nₛ, where Nₛ = M/V is the density of interstitial sites. With the rough value Nₛ = 5×10²² cm⁻³, the given K₀ corresponds to g = 0.50. The product K₀N = gN/Nₛ is small because a free iron ion has far more sites open to it than there are boron ions. Pairing wins only when exp(E/kT) outweighs that advantage.

(b) The half-pairing temperature

From the equilibrium law, [FeB] = KN[Fe⁺]. Therefore

f = KN[Fe⁺] / (KN[Fe⁺] + [Fe⁺]) = KN/(1 + KN).

Setting f = 1/2 gives 2KN = 1 + KN, so KN = 1. Inserting K:

K₀N exp(E/kT) = 1
E/kT = ln[1/(K₀N)]
T = E / {k ln[1/(K₀N)]}.

Since K falls steadily as T rises, there is no second solution. The numbers are

K₀N = 10⁻²³ × 10¹⁶ = 10⁻⁷
ln(10⁷) = 16.118
kT = 0.582 eV / 16.118 = 0.03611 eV.

With k = 8.617×10⁻⁵ eV/K,

T = 419 K, or 146 °C.

A positive solution requires K₀N < 1. Otherwise KN would exceed one at every temperature. Here that would need N of at least 10²³ cm⁻³, more than the density of sites, where the dilute model has already failed.

The dependence on boron is logarithmic. With K₀ and E fixed, half pairing occurs at 367 K for N = 10¹⁵ cm⁻³ and at 489 K for N = 10¹⁷ cm⁻³. More boron gives each iron ion more partners, so pairs survive to a higher temperature.

(c) The width of the change

For a general fraction, f(1 + KN) = KN, so KN = f/(1−f). Taking the logarithm,

E/kT = ln[1/(K₀N)] + ln[f/(1−f)].

For f = 0.9 the last term is ln 9 = 2.197, and T = 369 K. For f = 0.1 it is −2.197, and T = 485 K. The change is thus gradual, spread over more than 100 K.

For the slope at fixed N, differentiate f = KN/(1+KN):

df/dT = N(dK/dT)/(1+KN)² = f(1−f) d(ln K)/dT.

The second form follows because f(1−f) = KN/(1+KN)². Since ln K = ln K₀ + E/kT, its derivative is −E/(kT²). At f = 1/2,

df/dT = −E/(4kT²) = −0.0096 per K.

Near the midpoint, warming by one kelvin splits about 1% of the charged iron, counted as Fe⁺ plus FeB. In the limit of low temperature f tends to one, provided equilibrium is kept. In the formal limit of high temperature KN tends to K₀N = 10⁻⁷, and almost no iron is paired.

(d) The time needed

Let iron diffuse with diffusivity D towards a fixed boron ion. In silicon, with dielectric constant ε, their energy is U = −1/(εr). Define R = 1/(εkT), the distance at which the attraction equals kT, so U/kT = −R/r. If c(r) is the iron concentration, the steady inward current through a sphere is

I = 4πr²D [dc/dr + c d(U/kT)/dr].

Multiplying by exp(U/kT) turns the bracket into a total derivative:

d[c exp(−R/r)]/dr = I exp(−R/r)/(4πDr²).

Iron is captured at the contact distance a, so c(a) = 0, and far away c = c∞. Because exp(−R/r)/r² is the derivative of exp(−R/r)/R, integration from a to infinity gives

c∞ = I [1 − exp(−R/a)]/(4πDR).

The capture constant is therefore

q = I/c∞ = 4πDR/[1 − exp(−R/a)].

Equilibrium fixes the splitting rate per pair as q/K, since pairing and splitting must then balance. When iron is scarce, N hardly changes and

df/dt = qN(1−f) − (q/K)f = qN − q(N + 1/K)f.

The deviation from equilibrium decays exponentially with time constant

τ = 1/[q(N + 1/K)].

At half pairing 1/K = N, so τ = 1/(2qN).

Rough silicon values are ε = 11.7, a = 0.235 nm and D = 10⁻³ exp(−0.67 eV/kT) cm²/s. At 419 K they give D = 8.7×10⁻¹² cm²/s and R = 3.41 nm. Since R/a is about 14.5, the exponential in q is negligible. With R converted to centimetres,

τ ≈ 1/(8πDRN) ≈ 1.3 s.

The formula treats each boron as isolated and unscreened. At this boron density, screening by holes lengthens τ and the finite spacing between boron ions shortens it, each by roughly 10% or less.

Holding the sample at 419 K for some tens of seconds is ample in this model. At 300 K, where 1/K is much smaller than N, the general expression τ = 1/[q(N + 1/K)] gives about 3000 s, mainly because iron diffuses far more slowly. The equilibrium fraction there is 0.998, but a sample quenched from well above 419 K starts mostly unpaired and needs hours to approach it. The quench must be fast: in this model, cooling from 500 K to 300 K leaves about 30% of the iron paired at 100 K/s, about 60% at 10 K/s and nearly 90% at 1 K/s.

Comparison with a real wafer

A boron density of 10¹⁶ cm⁻³ is roughly typical of p-type silicon solar wafers. The binding energy is also of a reasonable size: two unit charges 0.235 nm apart in a medium with ε = 11.7 attract with 0.52 eV, though a bulk dielectric constant is a crude description at that distance. The constants limit how well the answer is known. Changing E by −0.02 or +0.02 eV at fixed K₀ moves it to 405 or 433 K. Published values of E differ by more than this: E = 0.65 eV, also quoted with the same K₀, gives 468 K, a larger shift than any correction below. Halving or doubling K₀ at fixed E moves it to 402 or 438 K.

The count in part (a) also treats each iron ion as either beside boron or independent of it. Boron has six second-nearest interstitial sites, 0.27 nm away. A point-charge estimate with ε = 11.7 gives them together about a third of the weight of the pair state at 419 K. If the given K leaves such iron out, counting it as paired would raise the answer by about 8 K.

Mobile holes also screen the free ions. In the linear theory the screening length is λ = [εkT/(4πp)]^(1/2), where p is the hole density, here taken equal to N. This gives λ = 48 nm. The cloud around an ion of unit charge produces a potential of size 1/(ελ) at the ion. Building up the ion's charge gradually, with the cloud following, shows that its free energy falls by half that amount. The free energy of two free ions is thus lowered by 1/(ελ) = 0.0025 eV in total, while that of the neutral pair is taken as unchanged. If the given K applies to the dilute limit, it must be multiplied by exp(−R/λ), and half pairing moves from 419.0 to 417.2 K.

A working solar cell breaks a stronger assumption, that of equilibrium in the dark. Strong illumination can split the pairs, and the temperature found here then does not describe their number. That effect is not estimated here.


VARIATION 1: HALF OF ALL DISSOLVED IRON

Now count neutral iron, Fe⁰, as well. Half of all the iron is paired when

[FeB] = [Fe⁺] + [Fe⁰].

Dividing by [Fe⁺] gives KN = 1 + r, where r = [Fe⁰]/[Fe⁺]. Measure energies from the valence-band edge. The iron donor level lies at roughly E_D = 0.38 eV, and the Fermi level is E_F = kT ln(N_v/p), where N_v is the effective density of valence-band states. Taking the degeneracy factor as one, which is a rough choice,

r = exp[(E_F − E_D)/kT] = (N_v/p) exp(−E_D/kT).

With N_v = 3.1×10¹⁹ (T/300 K)^(3/2) cm⁻³ and p = N, which holds when iron is scarce compared with boron, the Fermi level at 419 K is 0.308 eV and r = 0.14. Neutral iron is therefore not negligible. Because r depends on T, the condition KN = 1 + r is solved by numerical root finding, which gives 416 K without screening. The shift is downward because a larger K, and hence a lower temperature, is needed for the pairs to match the extra unpaired iron. With the degeneracy factor kept at one, including hole screening as well gives 414 K. The factor matters just as much: without screening, a value of one half or two would give 417 or 414 K instead of 416 K.


VARIATION 2: TOTAL BORON GIVEN, IRON NOT SCARCE

Suppose the total boron concentration is N_B, and the charged iron, Fe⁺ plus FeB, has concentration N_F. At half pairing N_F/2 of the boron is bound, so

N = N_B − N_F/2.

This N goes into the formula of part (b). For N_B = 10¹⁶ cm⁻³ and N_F = 10¹⁵ cm⁻³, N = 0.95×10¹⁶ cm⁻³ and T = 417.7 K, only 1.3 K below the first answer.

A case with plentiful iron shows the distinction clearly. Take 2000 iron and 3000 boron ions in 2×10⁻¹³ cm³. This is an idealised count: 10¹⁶ cm⁻³ of iron is far more than real wafers contain, and it would compensate the boron, so that p would no longer equal N. At half pairing 1000 iron ions are bound and 2000 boron ions are free, so N = 10¹⁶ cm⁻³ and T = 419 K again. Summing W(n) numerically over every possible n, instead of using its peak, also gives 419.0 K.

Inserting the total boron density, 1.5×10¹⁶ cm⁻³, would give 429.8 K. At that temperature K/V = 1/3000, so the number of pairs x obeys

3000x = (2000 − x)(3000 − x)
x² − 8000x + 6×10⁶ = 0.

The root below 2000 is x = 4000 − (10⁷)^(1/2) ≈ 838. The paired fraction is 838/2000 = 0.419, not one half.

Numbers in the example were calculated in double precision.
